Potentiostat noise settings and the kT/C covariance of RC networks

**What goes wrong**

Some electronic-structure programs can run molecular dynamics at constant electrode potential. A potentiostat moves charge on and off the electrodes, and the user sets its relaxation time and, where noise is provided, its temperature. With damping alone, the electrode voltages, averaged over fast atomic motion, settle on their targets, and when the potentiostat is much slower than the atoms nearly all of their thermal fluctuation is lost. With noise whose strength is not tied to the damping, the fluctuation depends on the relaxation time, which is a numerical choice. With several electrodes there is a further trap: noise strengths set electrode by electrode can give acceptable variances and wrong correlations.

The cure is a condition on two matrices. A potentiostat that passes currents proportional to the voltage differences, without delay and with positive conductances, is a resistor network attached to capacitors, and the question becomes that of thermal noise in an RC circuit. If all resistors have one temperature T, the voltage covariance is kT times the inverse capacitance matrix, whatever the resistances. The conditions are derived below, together with guidance on the settings.

**The model and its conventions**

The algebra holds in any consistent units; in atomic units a voltage is given in hartree/e. Write θ = k_B T. The vector v holds the n electrode, or node, voltages measured from their targets. The charges measured from their mean values are q = Cv.

C is the full capacitance matrix. An element of value c between nodes i and j adds c a aᵀ, where a has +1 at i and −1 at j. For an element from i to the fixed rail, a has +1 at i alone. The conductance matrix G is built in the same way. Both are symmetric. C is taken as positive definite, and G too until isolated charge is treated. For G this means that every node has a resistive path to the rail.

The elements are linear and constant, no dc current flows, and the noise is classical and white. In a simulation cell, C is the static response of electrode charge to voltage, including the atoms' response, and the model requires the atoms to follow the electrode charge quickly. Then v = C⁻¹q is the voltage averaged over fast atomic motion. The instantaneous voltage has an additional atomic part that is not treated here.

Charge conservation at the nodes gives

C dv/dt = −Gv + Σ_k a_k i_k.

The current i_k is the noise of resistor k, independent of the others, with

<i_k(t) i_k(t′)> = b_k δ(t − t′).

Here b_k is the two-sided intensity; the one-sided spectral density is 2b_k.

**How strong the noise must be**

Take one capacitor c and one conductance g. In equilibrium the probability of v is proportional to exp(−cv²/2θ). Since

d/dv [v exp(−cv²/2θ)] = (1 − cv²/θ) exp(−cv²/2θ)

integrates to zero, <v²> = θ/c.

The rate equation must reproduce this value. In a short time dt, c dv = −gv dt + dw, where dw has variance b dt and is independent of the present v. To first order in dt,

d<v²> = 2<v dv> + <dv²> = −(2g/c)<v²> dt + (b/c²) dt.

In the steady state <v²> = b/(2gc). Equating this to θ/c gives

b = 2θg.

The capacitance has dropped out, so the intensity can be assigned to the resistor alone and carried into any network. A potentiostat without noise has b = 0 and therefore zero stationary variance in this model. In a simulation cell the potentiostat responds to the instantaneous voltage, so thermostatted atoms still drive the charge. For a single atomic mode the fraction of θ/c that survives is (1 − c₀/c)/(1 + τ_p/τ_a), where c₀ is the capacitance with the atoms frozen, τ_p = c/g, and τ_a is the atoms' relaxation time at fixed voltage. It goes to zero only as τ_p/τ_a grows large.

**The Lyapunov equation**

For the network, let Σ = <v vᵀ> and

B = Σ_k 2θ_k g_k a_k a_kᵀ,

allowing each resistor its own temperature for now. Over dt, C dv = −Gv dt + dw with <dw dwᵀ> = B dt. The change of Σ is <dv vᵀ> + <v dvᵀ> + <dv dvᵀ>. Multiplying by C on both sides gives

C (dΣ/dt) C = −GΣC − CΣG + B.

The stationary covariance therefore obeys

GΣC + CΣG = B.

To solve it, find the relaxation modes from

G u_j = λ_j C u_j, with UᵀCU = 1 and UᵀGU = Λ,

where U has the columns u_j and Λ is the diagonal matrix of rates. Insert Σ = USUᵀ and multiply by Uᵀ from the left and U from the right:

ΛS + SΛ = UᵀBU,

S_ij = (UᵀBU)_ij / (λ_i + λ_j).

All rates are positive, so no denominator vanishes and the solution is unique.

At uniform temperature B = 2θG, hence UᵀBU = 2θΛ. The off-diagonal entries of S vanish and each diagonal entry is 2θλ_j/(2λ_j) = θ. From UᵀCU = 1 follows C = (Uᵀ)⁻¹U⁻¹, so C⁻¹ = UUᵀ, and

Σ = θUUᵀ = θC⁻¹.

The charge covariance is CΣC = θC. Scaling all conductances by a common factor changes every relaxation time and leaves Σ unchanged.

The guidance for the noise setting is to use B = 2θG with the same G that does the damping, including its off-diagonal entries, and with θ taken from the ensemble being sampled. A smearing width used to help the electronic self-consistency converge is a different parameter and should not be copied into θ.

**A numerical case**

Three metal-oxide-semiconductor (MOS) capacitors have 5.0 nm of SiO₂ and gate areas of 1, 2 and 4 µm². With a relative permittivity of 3.9, the parallel-plate formula gives 6.906, 13.813 and 27.625 fF. Wires add 1.5 fF between nodes 1 and 2 and 1.0 fF between nodes 2 and 3. The resistors are 10 kΩ from rail to node 1, 20 kΩ from 1 to 2, and 5 kΩ from 2 to 3. Thus C₁₁ = 6.906 + 1.5 = 8.406 fF, C₁₂ = −1.5 fF and C₁₃ = 0.

At 300 K, kT = 0.025852 eV, or 4.142 fF mV². Eliminating node 3 and then node 2 from C gives the effective capacitance at node 1:

8.406 − 1.5²/(16.313 − 1.0²/28.625) = 8.268 fF.

Hence Σ₁₁ = 4.142/8.268 = 0.501 mV², an rms voltage of 0.708 mV, or 2.60 × 10⁻⁵ hartree/e. Nodes 2 and 3 have 0.509 and 0.381 mV. Ignoring the wires would give √(4.142/6.906) = 0.774 mV at node 1, about 9% too high.

The covariance between nodes 1 and 3 is 0.0016 mV², although no capacitor joins them: the inverse matrix carries the coupling through node 2. The Lyapunov solution agrees with θC⁻¹ to 2.4 × 10⁻¹⁵ of its largest entry. A separate integration of each resistor's noise over frequency agrees to 6.4 × 10⁻¹⁶ on the same scale. The full matrices are in the numerical output.

**Choosing the relaxation time**

The relaxation time does not affect the equilibrium covariance, but it decides how long a run must be. Let x be the amplitude of one mode, with variance θ and correlation θ exp(−λ|t|). For a Gaussian variable the covariance of x²(t) and x²(0) is twice the square of this correlation, 2θ² exp(−2λ|t|). For a run of length L much longer than 1/λ, the variance of the time-averaged x² is

(1/L) ∫ 2θ² exp(−2λ|t|) dt = 2θ²/(λL),

with the integral over all t. With τ = 1/λ, the standard error relative to θ is √(2τ/L). A 5% error needs L = 2τ/0.05² = 800τ.

In the example the relaxation times are 1379, 59 and 48 ps, so the slowest mode needs about 1.1 µs. Larger conductances shorten this, until the potentiostat becomes as fast as the atomic response and the model no longer applies.

The time step matters as well. In mode coordinates an explicit step h is x′ = (1 − hλ)x + η, where η has variance 2θλh. Its stationary variance is

2θλh / [1 − (1 − hλ)²] = θ/(1 − hλ/2), for hλ < 2,

which is too large. The midpoint step is

(1 + z)x′ = (1 − z)x + η, with z = hλ/2.

Its stationary variance s obeys (1 + z)²s = (1 − z)²s + 4zθ. Since (1 + z)² − (1 − z)² = 4z, s = θ for any positive step. For h = 1 ps and the 48 ps mode, the explicit rule makes the variance about 1% too large. The midpoint rule removes this bias in the linear model, though a large step still distorts the time dependence.

**Starting from fixed voltages**

A run may start with every voltage at its target, v = 0. Let K = C⁻¹G and P = exp(−tK). The moment equation reads

dΣ/dt = −KΣ − ΣKᵀ + 2θC⁻¹GC⁻¹.

Because KC⁻¹ = C⁻¹GC⁻¹ = C⁻¹Kᵀ, the constant matrix θC⁻¹ satisfies it. The difference D = Σ − θC⁻¹ then obeys dD/dt = −KD − DKᵀ, so D(t) = P D(0) Pᵀ. With D(0) = −θC⁻¹,

Σ(t) = θ(C⁻¹ − P C⁻¹ Pᵀ).

Since PU = U exp(−Λt) and C⁻¹ = UUᵀ, each mode's variance grows as θ[1 − exp(−2λt)].

After 200 ps the rms voltages are 0.702, 0.443 and 0.260 mV. Node 1 is at 99% of its final rms value and node 3 at 68%. The slowest mode has reached only 1 − exp(−400/1379) = 25% of its variance, while the other two are almost complete. The variance still missing, divided by the remaining 75%, estimates the slow mode's share: about 0.010 of 0.501 mV² at node 1, but about 0.10 of 0.145 mV² at node 3. A steady reading at one electrode is therefore no proof that the network has equilibrated.

A simulation of 40,000 independent noise trajectories, using 200 midpoint steps of 1 ps, tested this transient. The largest deviation of an entry Σ_ij was 0.011 of √(Σ_ii Σ_jj). The expected standard error of a variance is √(2/40000) = 0.007 on that scale.

**When total charge is fixed**

A cell may exchange charge between electrodes while their total charge is held fixed. The path to the rail is then absent, G has zero modes, and the stationary Lyapunov equation has many solutions. The conserved charge selects one.

Let the columns of N span the null space of G. Then NᵀCv is conserved, because NᵀG = 0 and the noise of each resistor puts equal and opposite charges on its two ends. In the transient formula

P C⁻¹ Pᵀ = U exp(−2Λt) Uᵀ,

and only the zero modes U₀ survive at long times. They can be written U₀ = NR. Their normalization, RᵀNᵀCNR = 1, gives RRᵀ = (NᵀCN)⁻¹. Hence

Σ(∞) = θ[C⁻¹ − N(NᵀCN)⁻¹Nᵀ].

This is the covariance about the mean at fixed conserved charge.

For the example without its rail resistor, N is a column of ones. The wire capacitances cancel in NᵀCN = 6.906 + 13.813 + 27.625 = 48.344 fF. Every entry of the covariance falls by 4.142/48.344 = 0.0857 mV². Node 1 drops from 0.708 to 0.644 mV, and the covariance between nodes 1 and 3 changes from +0.0016 to −0.0841 mV². When C is positive definite, fluctuations from a fixed-total-charge run should be compared with this formula, not with θC⁻¹. If the electrodes couple capacitively only to one another, C has no inverse and only voltage differences are defined. If the capacitors connect all the electrodes, and the resistors do too, a difference dᵀv, with the entries of d summing to zero, then has variance θdᵀC⁺d, where C⁺ is the pseudo-inverse of C. An electrode that no resistor reaches keeps its own charge. The formula then still holds for differences among electrodes that resistors join to one another, but in general it overestimates the variance of a difference that involves the unreached electrode.

**When the temperatures differ**

Separate potentiostats may be given different temperatures. The general mode formula still applies, but θC⁻¹ does not. Suppose Σ = θC⁻¹ did hold. The Lyapunov equation would then require B = 2θG. If no two resistors join the same pair of nodes, counting the rail as a node, the off-diagonal entry for a resistor between two nodes reads −2θ_k g_k = −2θg_k, so θ_k = θ. With those resistors settled, the diagonal entries give the same result for the resistors to the rail. Under this condition a uniform temperature is necessary as well as sufficient.

With the 20 kΩ resistor at 400 K and the others at 300 K, the variances correspond to 326, 331 and 340 K at nodes 1, 2 and 3. The covariance between nodes 2 and 3, however, rises from 0.0090 to 0.0288 mV², a factor of 3.2. Variances only 9 to 13% too large can hide a much larger relative error in a covariance, so the whole matrix should be checked.

**Checking a computed covariance**

Suppose a solver returns Σ + UEUᵀ, with an error described by the symmetric matrix E. Let R be the residual, GΣC + CΣG − B evaluated with the returned matrix. The exact part cancels, leaving

ΛE + EΛ = UᵀRU, so E_ij = (UᵀRU)_ij/(λ_i + λ_j).

No denominator is smaller than 2λ_min. In the root-sum-square norm,

‖E‖ ≤ ‖UᵀRU‖/(2λ_min),

with equality for an error confined to the slowest mode. A small residual is thus weak evidence when one mode is very slow. At uniform temperature, direct comparison with θC⁻¹ is the better check.

**From the device to a simulation cell**

For a single gate the rms voltage is √(θ/c), and c is proportional to area. Shrinking the 1 µm² gate to a 1 nm² cell, with the oxide thickness and linear model held fixed, raises the voltage by √10⁶ = 1000, from 0.774 mV to 0.77 V. The rms charge √(θc) falls to about 0.03 electrons. Such a voltage swing need not stay within the range where C is constant. Before using θC⁻¹ for a small cell, compute the charge at several voltages across that range. If the slope changes appreciably, the Boltzmann average must use the full free energy as a function of charge.

**Beside real MOS capacitors**

The example has 2.5 V across the oxide, a field of 5 MV/cm, which is roughly the regime of thick-oxide input/output devices in CMOS circuits and half a rough breakdown field of 10 MV/cm. The largest neglected effect found here is the finite thickness of the charge layers. The field induces 1.08 × 10¹³ electrons/cm². With a rough gate doping of 10²⁰ cm⁻³, the gate is depleted over the ratio of these numbers, 1.08 nm. Adding a rough charge depth of 1.0 nm in the silicon and multiplying by the permittivity ratio 3.9/11.7 gives 0.69 nm of equivalent oxide. Filling the electron layer's states, estimated with one subband, two valleys and a transverse mass of 0.19 electron masses, adds 0.15 nm. The total of 0.84 nm raises the rms voltages by 7 to 8%, to about 0.76, 0.54 and 0.41 mV. The one-subband picture is crude: at this density and 300 K the lowest subband holds only about two thirds of the electrons, and the fourfold valleys about a quarter. Treating all subbands self-consistently gives about 0.41 nm for the two silicon terms in place of 0.48 nm, which brings the rise to 6 to 7%. Temperature is an input, not a neglected effect: operation at 398 K with C held fixed raises the original values by √(398/300), or 15%. Fringing fields at the gate edges are also left out: for a thin 1 µm square gate surrounded by oxide over a conducting plane, they would add roughly 4% to the gate capacitance and lower the rms voltage at node 1 by about 2%. Two further effects are far smaller. The tunnelling rate is uncertain by orders of magnitude, because it depends exponentially on the barrier height and the oxide mass, but even 10⁵ electrons per second through the largest gate would give shot noise below 10⁻⁸ of the rail resistor's thermal noise. Quantum noise up to 100 rad/ps adds about 6 × 10⁻⁵ of the variance at node 1; for ideal resistors this excess keeps growing logarithmically with the cutoff, to about 3 × 10⁻⁴ at 1000 rad/ps. These figures size the corrections for this model; they do not replace a measured capacitance–voltage curve, taken at the operating voltage and at frequencies comparable to the network's relaxation rates. The estimates above assume that the electron layer is supplied with carriers much faster than the network relaxes. An inverted capacitor without a source contact does not meet this: its gate noise follows the high-frequency capacitance. For the 1 µm² gate alone over a 100 nm depletion layer, that gives about 2.1 mV, against 0.81 mV from the quasi-static value.

Table of computed values

```
temperature: 300 K; kT: 0.025852 eV
oxide thickness: 5.0 nm; drop: 2.5 V
gate areas 1,2,3: 1.0 2.0 4.0 um2
gate capacitances 1,2,3: 6.9063 13.8125 27.6251 fF
wire capacitances 1-2, 2-3: 1.5000 1.0000 fF
resistors rail-1, 1-2, 2-3: 10.0 20.0 5.0 kOhm
C matrix row 1: 8.4063 -1.5000 0.0000 fF
C matrix row 2: -1.5000 16.3125 -1.0000 fF
C matrix row 3: 0.0000 -1.0000 28.6251 fF
relaxation times, slow to fast: 1379.03 58.69 47.60 ps
Lyapunov covariance row 1: 0.500959 0.046164 0.001613 mV2
Lyapunov covariance row 2: 0.046164 0.258711 0.009038 mV2
Lyapunov covariance row 3: 0.001613 0.009038 0.145012 mV2
kT inverse C row 1: 0.500959 0.046164 0.001613 mV2
kT inverse C row 2: 0.046164 0.258711 0.009038 mV2
kT inverse C row 3: 0.001613 0.009038 0.145012 mV2
largest relative difference: 2.4e-15
same, frequency integral: 6.4e-16
same, 20 random networks: 5.5e-13
rms voltages 1,2,3: 0.7078 0.5086 0.3808 mV
rms voltage 1 in atomic units: 2.6011e-05 hartree/e
rms node charges 1,2,3: 36.83 51.30 67.96 electrons
rms voltages 200 ps after reset: 0.7023 0.4426 0.2598 mV
trajectories: 40000; largest scaled error: 0.0112
rms voltages, isolated charge: 0.6444 0.4160 0.2436 mV
covariance 1-3, isolated charge: -0.084064 mV2
hot 1-2 resistor: 400 K
effective node temperatures: 326.11 331.18 340.41 K
covariance 2-3, hot resistor: 0.028819 mV2
oxide field: 5.00 MV/cm; rough breakdown: 10 MV/cm
sheet density: 1.078e+13 cm-2
charge depth in Si (rough input): 1.00 nm
gate doping (rough input): 1.0e+20 cm-3
gate depletion width: 1.078 nm
transverse mass: 0.19 m_e; valleys: 2
layer Fermi energy above subband: 0.0659 eV
filling term as oxide: 0.146 nm
total extra oxide thickness: 0.839 nm
rms voltages with extra thickness: 0.7555 0.5442 0.4105 mV
trap density (rough input): 1.0e+11 cm-2 eV-1
trap to layer compliance ratio: 6.79e-04
barrier: 3.1 eV; oxide mass: 0.4 m_e (rough)
tunnelling exponent: 43.14; attempt rate: 5.0e+13 s-1
tunnelling rate, gate 3: 3.9e+00 electrons/s
shot to rail-resistor noise ratio: 1.2e-13
quantum excess of variance 1: 5.7e-05; cutoff: 100 rad/ps
one-electron step at node 1: 0.0194 mV
e2/C to kT ratio, node 1: 7.50e-04
rms voltages at 398 K: 0.8152 0.5859 0.4386 mV
```
